# SCC-DFTB with Mulliken Charges: Effective Hamiltonian and Atomic Forces, part 2

We seek the nuclear forces of self-consistent-charge density-functional tight binding (SCC-DFTB), in Hartree atomic units. Real orbitals $\phi_\mu$ move with their atoms $A(\mu)$ and have overlap matrix $S$. The $n$ doubly occupied orbitals $c_i$ are the columns of $C$, with $C^TSC=1$, $P=2CC^T$ and $N=2n$ electrons. Mulliken electron numbers, with fixed references $q_A^0$, are

$$q_A=\sum_{\mu\in A}\sum_\nu P_{\mu\nu}S_{\mu\nu},\qquad \Delta q_A=q_A-q_A^0. \tag{2}$$

The energy is

$$E=\mathrm{Tr}(PH^0)+\tfrac12\sum_{AB}\gamma_{AB}\,\Delta q_A\Delta q_B+E_{\rm rep}. \tag{3}$$

$H^0$ represents the Kohn–Sham operator at $\rho_0$, a superposition of atomic densities. With $V_A=\sum_B\gamma_{AB}\Delta q_B$ and $\chi_A(\mu)=1$ for $\mu\in A$, otherwise $0$, symmetric changes $\delta P$ at fixed nuclei give (Lemma 1)

$$\delta q_A=\sum_{\mu\nu}\delta P_{\mu\nu}S_{\mu\nu}\,\tfrac12\left[\chi_A(\mu)+\chi_A(\nu)\right], \tag{5}$$

and (Lemma 2, using $\gamma_{AB}=\gamma_{BA}$) $\delta E=\mathrm{Tr}(H\,\delta P)$ with

$$H_{\mu\nu}=H^0_{\mu\nu}+\tfrac12S_{\mu\nu}\left(V_{A(\mu)}+V_{A(\nu)}\right). \tag{6}$$

Equivalently,

$$H_{\mu\nu}=H^0_{\mu\nu}+S_{\mu\nu}\bar V_{\mu\nu},\qquad \bar V_{\mu\nu}=\tfrac12\left(V_{A(\mu)}+V_{A(\nu)}\right), \tag{14}$$

For orbital changes,

$$\delta E=4\,\mathrm{Tr}(\delta C^THC). \tag{9}$$

Self-consistent orbitals obey

$$Hc_i=\varepsilon_iSc_i,\qquad i=1,\dots,n, \tag{8}$$

or $HC=SC\Lambda$ with symmetric $\Lambda=C^THC$. The energy-weighted density matrix is

$$W=2C\Lambda C^T=2\sum_{i\le n}\varepsilon_i\,c_ic_i^T. \tag{15}$$

Proposition 1: if the $n$ lowest orbitals are filled, with a gap above them, and $\gamma$ has no negative eigenvalue, the self-consistent $P$ uniquely minimizes (3) at fixed nuclei. These conditions are assumed at every geometry, with $S$, $H^0$, $\gamma$, $E_{\rm rep}$ smooth; $P$ is then differentiable. A letter $d$ or a prime on a matrix denotes the derivative along a nuclear displacement.

The example diatomic has one normalized Gaussian $s$ orbital per atom, exponents $a=0.45$, $b=0.35$ bohr$^{-2}$, levels $e_1=-0.40$, $e_2=-0.25$ hartree, and $R=2.40$ bohr. Its model functions are $S_{12}=(2\sqrt{ab}/(a+b))^{3/2}e^{-abR^2/(a+b)}=0.31797$, $K=1+e^{-0.1R}=1.78663$, $H^0_{12}=K\,\tfrac12(e_1+e_2)\,S_{12}$, $\gamma_{12}=[R^2+\tfrac14(U_1^{-1}+U_2^{-1})^2]^{-1/2}=0.29702$ with $U_1=0.45$, $U_2=0.40$, and $u=E_{\rm rep}=2e^{-1.5R}=0.05465$. Self-consistency gives $\Delta q_1=-\Delta q_2=0.35022$, $V_1=0.05357$, $V_2=-0.03606$, $\varepsilon_1=-0.38336$ and $P_{12}=0.69563$.

### Lemma 3 (response of the density matrix)

*At self-consistency, along any displacement of the nuclei,*

$$\mathrm{Tr}(H\,dP)=-\mathrm{Tr}(W\,dS). \tag{16}$$

**Proof.** The orbitals spanning the occupied space can be chosen differentiable, since $P$ is differentiable. As in (9), $\mathrm{Tr}(H\,dP)=4\,\mathrm{Tr}(dC^THC)$, and with $HC=SC\Lambda$ this becomes $4\,\mathrm{Tr}(dC^TSC\,\Lambda)$. Transposition leaves a trace unchanged and $\Lambda$ is symmetric, so

$$\mathrm{Tr}(H\,dP)=2\,\mathrm{Tr}\left[(dC^TSC+C^TS\,dC)\Lambda\right].$$

Orthonormality holds at every geometry. Differentiating $C^TSC=1$ gives

$$dC^TSC+C^TS\,dC=-C^T\,dS\,C .$$

Therefore $\mathrm{Tr}(H\,dP)=-2\,\mathrm{Tr}(C^T\,dS\,C\Lambda)=-\mathrm{Tr}(2C\Lambda C^T\,dS)$, which is (16). ∎

The lemma replaces the unknown response $dP$ by the known derivative of the overlap matrix. Physically, orbitals that move with their atoms change their overlap. If the coefficients were kept, the norm of a molecular orbital would change by $c_i^T\,dS\,c_i$. The coefficients must compensate for this, and a change of the norm of orbital $i$ is weighted with its energy $\varepsilon_i$ and its occupation 2. All other changes of the occupied space drop out at first order because the energy is stationary.

### Theorem 2 (force in trace form)

*Let $X$ be a Cartesian coordinate of a nucleus and let a prime denote $\partial/\partial X$. The force $F_X=-dE/dX$ on the self-consistent energy surface is*

$$F_X=-\mathrm{Tr}(PH^{0\prime})-\sum_{\mu\nu}P_{\mu\nu}\bar V_{\mu\nu}S'_{\mu\nu}+\mathrm{Tr}(WS')-\tfrac12\Delta q^T\gamma'\Delta q-E_{\rm rep}'. \tag{17}$$

**Proof.** The product rule applied to the energy gives

$$dE=\mathrm{Tr}(P\,dH^0)+\mathrm{Tr}(H^0dP)+\tfrac12\Delta q^Td\gamma\,\Delta q+\sum_AV_A\,dq_A+dE_{\rm rep}. \tag{18}$$

The two terms in which a charge is differentiated have been combined with the symmetry of $\gamma$, as in Lemma 2. The charges now change for two reasons, since both $P$ and $S$ vary: in $dq_A$ the product $P_{\mu\nu}S_{\mu\nu}$ contributes $dP_{\mu\nu}S_{\mu\nu}+P_{\mu\nu}\,dS_{\mu\nu}$. Both parts are symmetric in $\mu$ and $\nu$, so the symmetrization of Lemma 1 applies to each:

$$\sum_AV_A\,dq_A=\sum_{\mu\nu}\bar V_{\mu\nu}S_{\mu\nu}\,dP_{\mu\nu}+\sum_{\mu\nu}P_{\mu\nu}\bar V_{\mu\nu}\,dS_{\mu\nu}. \tag{19}$$

The first sum and $\mathrm{Tr}(H^0dP)$ add up to $\mathrm{Tr}(H\,dP)$ by (14), and Lemma 3 turns this into $-\mathrm{Tr}(W\,dS)$. Hence

$$dE=\mathrm{Tr}(P\,dH^0)+\sum_{\mu\nu}P_{\mu\nu}\bar V_{\mu\nu}\,dS_{\mu\nu}-\mathrm{Tr}(W\,dS)+\tfrac12\Delta q^Td\gamma\,\Delta q+dE_{\rm rep}.$$

The negative of this, for a displacement along $X$, is (17). ∎

The second term of (17) exists because Mulliken charges depend on the geometry even when $P$ is held fixed. No derivative of a charge or of an orbital remains, so one self-consistent calculation yields all force components.

### Corollary 2 (pair form)

*Suppose that the blocks of $S$ and $H^0$ within one atom are constant, that the block between atoms $A$ and $B$ depends on $\mathbf R_A-\mathbf R_B$ alone, that $\gamma_{AB}$ depends on the distance $R_{AB}$ with $\gamma_{AA}$ constant, and that $E_{\rm rep}=\sum_{A<B}u_{AB}(R_{AB})$. Then $\mathbf F_A=\sum_{B\ne A}\mathbf f_{AB}$ with*

$$\begin{aligned}\mathbf f_{AB}=&-2\sum_{\mu\in A,\,\nu\in B}\left\{P_{\mu\nu}\frac{\partial H^0_{\mu\nu}}{\partial\mathbf R_A}+\left[\tfrac12P_{\mu\nu}(V_A+V_B)-W_{\mu\nu}\right]\frac{\partial S_{\mu\nu}}{\partial\mathbf R_A}\right\}\\&-\Delta q_A\Delta q_B\frac{\partial\gamma_{AB}}{\partial\mathbf R_A}-\frac{\partial u_{AB}}{\partial\mathbf R_A},\end{aligned} \tag{20}$$

*and $\mathbf f_{AB}=-\mathbf f_{BA}$.*

**Proof.** When atom $A$ moves, the blocks that change are those with one index on $A$ and the other on some $B\ne A$. Each occurs twice in the traces of (17), as block $AB$ and as its transpose $BA$, with equal contributions since all matrices are symmetric. This is the factor 2. In the $\gamma$ term the pairs $AB$ and $BA$ likewise occur twice, which cancels the factor $\tfrac12$. In the repulsion each pair is counted once. All differentiated quantities depend on $\mathbf R_A-\mathbf R_B$, so $\partial/\partial\mathbf R_B=-\partial/\partial\mathbf R_A$, while their prefactors are the same for $AB$ and $BA$. This gives $\mathbf f_{AB}=-\mathbf f_{BA}$. ∎

These assumptions hold when $H^0_{\mu\nu}$ between two atoms is computed without the potentials of third atoms and the on-site blocks are taken as free-atom levels, without the shift caused by neighbouring atoms. The full Kohn–Sham matrix at $\rho_0$ contains this shift even in a diatomic. The model matrices used in the examples satisfy both conditions. The prefactors $P$, $W$, $V$ and $\Delta q$ nevertheless depend on the whole molecule, so (20) is an assignment of the force to pairs and does not define a pair potential. If $H^0$ contained three-centre terms, (17) would still hold and (20) would not.

Summing over all atoms, the pair contributions cancel and the total force vanishes. The total torque vanishes too if each atom has complete shells and the integrals transform as integrals do under rotation. A rotation of the molecule then changes $S$ and $H^0$ by an orthogonal transformation within each atom's shells, which leaves charges and energy unchanged. The derivative of $E$ with respect to a rotation angle about any axis is minus the torque component along it, and so that component is zero.

### Corollary 3 (choice of the energy zero)

*Replacing $H^0$ by $H^0+cS$, with a constant $c$, changes the energy by $cN$ and leaves the force (17) unchanged. If the $W$ term is omitted, the remaining expression changes by $-c\,\mathrm{Tr}(PS')$.*

**Proof.** For every admissible $P$ the energy changes by $c\,\mathrm{Tr}(PS)=cN$, which is constant. The minimizing $P$, the charges and the potentials therefore stay the same. The Hamiltonian becomes $H+cS$, so $\Lambda$ becomes $\Lambda+c$ and, by (15), $W$ becomes $W+2cCC^T=W+cP$. In (17) the first term changes by $-c\,\mathrm{Tr}(PS')$ and the third by $+c\,\mathrm{Tr}(PS')$. Nothing else changes. ∎

The corollary shows that the separate $H^0$ and $W$ terms have no physical meaning of their own: a shift of the energy zero moves force from one to the other. In an orthogonal basis that stays orthogonal when the atoms move, $S'=0$. Then both the $W$ term and the charge-shift term vanish, and the electronic force reduces to $-\mathrm{Tr}(PH^{0\prime})-\tfrac12\Delta q^T\gamma'\Delta q$.

### Example, continued: the force on atom 2

Atom 1 of the diatomic sits at $z=0$ and atom 2 at $z=R=2.40$ bohr. A displacement of atom 2 along $z$ is a change of $R$, so the derivatives needed are

$$\begin{aligned}S_{12}'&=-\frac{2ab}{a+b}\,R\,S_{12}=-0.945\times0.31797=-0.30048\ \text{bohr}^{-1},\\ H^{0\prime}_{12}&=\tfrac12(e_1+e_2)(K'S_{12}+KS_{12}')=0.18260\ \text{hartree/bohr},\\ \gamma_{12}'&=-R\,\gamma_{12}^3=-0.06289\ \text{hartree/bohr},\\ u'&=-1.5\,u=-0.08197\ \text{hartree/bohr},\end{aligned}$$

with $K'=-0.1\,e^{-0.1R}$. There is one occupied orbital, so $W=\varepsilon_1P$ and $W_{12}=-0.38336\times0.69563=-0.26668$ hartree. The average potential is $\bar V_{12}=\tfrac12(0.05357-0.03606)=0.00876$ hartree. The five terms of the force along $+z$, in hartree/bohr, are

$$\begin{aligned}
-2P_{12}H^{0\prime}_{12}&=-2\times0.69563\times0.18260=-0.25405,\\
-2P_{12}\bar V_{12}S_{12}'&=2\times0.69563\times0.00876\times0.30048=+0.00366,\\
+2W_{12}S_{12}'&=2\times0.26668\times0.30048=+0.16026,\\
-\Delta q_1\Delta q_2\,\gamma_{12}'&=(0.35022)^2\times(-0.06289)=-0.00771,\\
-u'&=+0.08197.
\end{aligned}$$

Their sum is $F_2=-0.01587$ hartree/bohr, or $-0.816$ eV/Å. The negative sign means that atom 2 is drawn towards atom 1, so the bond tends to shorten from this length. The $\gamma$ term is attractive because the two excess charges have opposite signs.

The energies of separate self-consistent calculations at $R-0.01$ and $R+0.01$ bohr are $-0.74543645$ and $-0.74511917$ hartree. Their slope gives

$$-\frac{-0.74511917+0.74543645}{0.02}=-0.01586\ \text{hartree/bohr}.$$

Unrounded, this differs from the analytic force by $4\times10^{-6}$ hartree/bohr. With a step of $10^{-4}$ bohr the two agree to better than $10^{-7}$ hartree/bohr, so the difference stems from the finite step of $0.01$ bohr.

Without the $W$ term the result would be $-0.17613$ hartree/bohr, about eleven times the correct force. After a shift of the energy zero by $c=0.5$ hartree it would be $+0.03289$ hartree/bohr, which even has the opposite sign. The change agrees with Corollary 3: $-2cP_{12}S_{12}'=0.69563\times0.30048=0.20902$. The complete force is $-0.01587$ hartree/bohr with either zero.

### A molecule with $p$ orbitals

With one orbital per atom, the sums over the orbitals of an atom in (2) and (20) are trivial. The numerical check therefore also treats a bent triatomic model in which atom 1 has an $s$ and a $p$ shell and the two other atoms, different from each other, have one $s$ orbital each. Atom 1 gains $0.602$ electrons, of which $0.253$ come from atom 2 and $0.349$ from atom 3. A direct minimization of (3) over orthonormal orbitals, which makes no use of $H$, reaches the same energy of $-3.771726$ hartree as the iteration of (8). The lowest eigenvalue of $\gamma$ is $0.119$ hartree, so Proposition 1 applies.

The forces in hartree/bohr are $(-0.0542,-0.0326,-0.0063)$ on atom 1, $(0.0765,-0.0059,0.0017)$ on atom 2 and $(-0.0223,0.0385,0.0046)$ on atom 3. Each component sums to zero within rounding. All nine agree with difference quotients of the self-consistent energy (step $10^{-4}$ bohr) to better than $10^{-9}$ hartree/bohr, and identity (16) holds to about $10^{-9}$ hartree/bohr.

### Conditions under which the force formula fails

**Incomplete self-consistency.** Suppose the orbitals are eigenvectors of a matrix $H^{\rm in}$ built from potentials $V^{\rm in}$, while the charges they produce give $V\neq V^{\rm in}$. Lemma 3 then holds for $H^{\rm in}$, with $W$ formed from its eigenvalues. The derivative of the energy contains $\mathrm{Tr}(H\,dP)$, and (17) misses

$$-\mathrm{Tr}\left[(H-H^{\rm in})\,dP\right]=-\sum_A\left(V_A-V_A^{\rm in}\right)\sum_{\mu\in A}\sum_\nu S_{\mu\nu}\,dP_{\mu\nu}.$$

Here (17) is evaluated with the output potentials $V$, and the term is its difference from minus the slope of the unconverged energy, with $dP$ the change of the unconverged $P$. If $V^{\rm in}$ follows the self-consistent potentials with a fixed small offset, the term is also, to leading order, the error against the converged force. It is of first order in the remaining error of the potentials. The energy (3), evaluated with the resulting $P$, is wrong at second order, because it is stationary at the solution. Forces therefore need more tightly converged charges than the energy does.

**Fractional occupations.** Let the occupations $n_i$ vary with geometry, as in a system without a gap treated at an electronic temperature $T$. With $P=\sum_in_ic_ic_i^T$ and $W=\sum_in_i\varepsilon_ic_ic_i^T$, the derivative acquires an extra term:

$$\mathrm{Tr}(H\,dP)=-\mathrm{Tr}(W\,dS)+\sum_i\varepsilon_i\,dn_i .$$

Formula (17) is then no longer the slope of $E$. For Fermi occupations $n_i=2f_i$ with chemical potential $\mu_c$, it is the slope of the free energy $E-TS_{\rm el}$. The entropy is $S_{\rm el}=-2k_B\sum_i[f_i\ln f_i+(1-f_i)\ln(1-f_i)]$, and $\ln[(1-f_i)/f_i]=(\varepsilon_i-\mu_c)/k_BT$. Hence

$$T\,dS_{\rm el}=2k_BT\sum_i\ln\frac{1-f_i}{f_i}\,df_i=\sum_i(\varepsilon_i-\mu_c)\,dn_i=\sum_i\varepsilon_i\,dn_i .$$

The last step uses the fixed electron number, $\sum_idn_i=0$. The entropy thus removes the extra term from the derivative of the free energy. This extension is derived here for differentiable orbitals and occupations and is not part of the numerical check.

**Other charges or interactions.** The average of potentials in (6) and the charge-shift term in (17) are specific to Mulliken charges. For another charge definition, Lemma 1 and (19) must be derived anew. If $\gamma$ itself depended on the charges, the product rule in Lemma 2 would add further terms to the potentials $V_A$. These terms enter $H$, through $H$ also $W$, and the average $\bar V_{\mu\nu}$ in the charge-shift term of (17). The derivative $\gamma'$ would then be taken at fixed charges.

## Calculated quantities

```
DIATOMIC: atom 1 at z=0, atom 2 at z=R, one s orbital each
bond length R: 2.40 bohr
levels e1, e2: -0.40  -0.25 hartree
Gaussian exponents a1, a2: 0.45  0.35 bohr^-2
Hubbard U1, U2: 0.45  0.40 hartree
reference electrons q1, q2: 1  1
K amplitude: 1.0
K decay: 0.1 bohr^-1
repulsion amplitude: 2.0 hartree
repulsion decay: 1.5 bohr^-1
K(R): 1.786628
S12: 0.317966
H0_12: -0.184628 hartree
gamma12: 0.297024 hartree
dS12/dR: -0.300478 bohr^-1
dH0_12/dR, dgamma12/dR, du/dR: 0.182603  -0.062891  -0.081971 hartree/bohr
dq1, dq2 from H0 alone: 0.694437  -0.694437 electrons
dq1, dq2 self-consistent: 0.350215  -0.350215 electrons
V1, V2: 0.053574  -0.036064 hartree
H11, H22, H12: -0.346426  -0.286064  -0.181844 hartree
eigenvalues: -0.383362  -0.191619 hartree
occupied coefficients c1, c2: 0.751342  0.462925
P11, P22, P12: 1.129029  0.428599  0.695629
W12: -0.266678 hartree
energy parts Tr(P H0), charge, repulsion: -0.815627  0.015696  0.054647 hartree
total energy: -0.74528292 hartree
total energy converted: -20.2802 eV
twice occupied eigenvalue: -0.766723 hartree
double-counting correction: -0.033207 hartree
force on atom 2 along z, H0 term: -0.254047 hartree/bohr
force on atom 2 along z, charge-shift term: 0.003660 hartree/bohr
force on atom 2 along z, energy-weighted term: 0.160261 hartree/bohr
force on atom 2 along z, gamma term: -0.007714 hartree/bohr
force on atom 2 along z, repulsion term: 0.081971 hartree/bohr
total force on atom 2: -0.015868 hartree/bohr
total force converted: -0.8160 eV/angstrom
energies at R-0.01 and R+0.01 bohr: -0.74543645  -0.74511917 hartree
force from these two energies: -0.015864 hartree/bohr
force without W term: -0.176130 hartree/bohr
energy-zero shift c: 0.5 hartree
force without W term after shift: 0.032891 hartree/bohr
complete force after shift: -0.015868 hartree/bohr
TRIATOMIC: atom 1 has s and p orbitals, atoms 2 and 3 have s
atom 1: xyz [0.0, 0.0, 0.0] bohr; (level hartree, exponent bohr^-2) [(-0.9, 0.6), (-0.35, 0.5)]; U 0.5 hartree; q0 6
atom 2: xyz [2.2, 0.2, 0.1] bohr; (level hartree, exponent bohr^-2) [(-0.24, 0.4)]; U 0.42 hartree; q0 1
atom 3: xyz [-0.6, 2.3, 0.3] bohr; (level hartree, exponent bohr^-2) [(-0.2, 0.35)]; U 0.36 hartree; q0 1
dq: 0.602440  -0.252941  -0.349499 electrons
total energy; direct minimization: -3.77172565  -3.77172565 hartree
orbital gap; lowest gamma eigenvalue: 0.2385  0.1187 hartree
force on atom 1 (x, y, z): -0.054222  -0.032568  -0.006306 hartree/bohr
force on atom 2 (x, y, z): 0.076537  -0.005884  0.001694 hartree/bohr
force on atom 3 (x, y, z): -0.022315  0.038452  0.004612 hartree/bohr
largest error of H against dE/dP: 2.2e-13 hartree
largest error of response identity: 1.1e-09 hartree/bohr
largest force error, nine components: 2.8e-10 hartree/bohr
```
